# Choosing the complementary auxiliary basis for F12 three-electron integrals: a numerical check

```python
# Result under test (atomic units, real orbitals). O, V, P=O+V: occupied, virtual, orbital-basis
# (OBS) projectors; C: projector on the CABS, the null space (by SVD) of the overlap between the OBS
# and the orthonormalized union OBS+ABS; f=f(r12), g=1/r12.
#   Q   = (1-O1)(1-O2)(1-V1V2),   Q_C = 1 - P1P2 - O1C2 - C1O2,
#   Q_C - Q = O1(1-P2-C2) + (1-P1-C1)O2  (a projector).
# V=<kl|fQg|ij>, X=<kl|fQf|ij>, Y the g-g analogue; with Q_C only two-electron integrals appear.
# D[M]=sum_ij 5/8 M(ij,ij)-1/8 M(ji,ij); E_V=2D[V].  Claims: dX>=0, monotone, |dV|<=sqrt(dX dY).
# Reference: three-electron integrals sum_m int l j U^f_km U^g_mi by grid quadrature, no RI.
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf, lib, ao2mo
from pyscf.df import incore

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
ein = lambda *a: np.einsum(*a, optimize=True)
KJ = sc.physical_constants['Hartree energy'][0] * sc.N_A / 1e3

# ---- operator algebra in a random 7-dimensional one-particle space
U = np.linalg.qr(np.random.default_rng(1).normal(size=(7, 7)))[0]
pr = lambda s: U[:, s] @ U[:, s].T
O, V, Cp, Rest, I = pr(slice(0, 2)), pr(slice(2, 4)), pr(slice(4, 6)), pr(slice(6, 7)), np.eye(7)
K, I2 = np.kron, np.eye(49)
Q = K(I - O, I) @ K(I, I - O) @ (I2 - K(V, V))
QC = lambda c: I2 - K(O + V, O + V) - K(O, c) - K(c, O)
Cinf = Cp + Rest
assert np.allclose(Q, QC(Cinf), atol=1e-12)
assert np.allclose(Q, K(V, Cinf) + K(Cinf, V) + K(Cinf, Cinf), atol=1e-12)
assert np.allclose(QC(Cp) - Q, K(O, Rest) + K(Rest, O), atol=1e-12)
assert np.allclose(QC(Cp) @ QC(Cp), QC(Cp), atol=1e-12)
assert abs(K(O, I) @ Q).max() < 1e-12 and abs(K(O, I) @ QC(Cp)).max() > 1e-2

# ---- molecule, bases
R = 2.70
a = R / 2
atoms = [['F', (0, 0, -a)], ['F', (0, 0, a)]]
mol = gto.M(atom=atoms, unit='Bohr', basis='cc-pvdz', verbose=0)
et, ratio = {0: (0.25, 8), 1: (0.22, 6), 2: (0.42, 5), 3: (0.70, 3), 4: (1.0, 2)}, 2.5
aux = gto.M(atom=atoms, unit='Bohr', verbose=0,
            basis={'F': [[l, [e * ratio**k, 1.0]] for l, (e, n) in et.items() for k in range(n)]})
both = gto.conc_mol(mol, aux)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
nao, naux, nocc, ncore = mol.nao_nr(), aux.nao_nr(), mol.nelectron // 2, 2
C = mf.mo_coeff
Co, Cv = C[:, :nocc], C[:, ncore:nocc]
nval = nocc - ncore
S = both.intor('int1e_ovlp')
Cobs = np.vstack([C, np.zeros((naux, nao))])

def l_and_atom(m):
    d = np.diff(m.ao_loc_nr())
    return (np.repeat([m.bas_angular(b) for b in range(m.nbas)], d),
            np.repeat([m.bas_atom(b) for b in range(m.nbas)], d))
l_obs, at_obs = l_and_atom(mol)
l_aux, at_aux = l_and_atom(aux)

# ---- correlation factor and kernels as sums of erf(w r)/r (w=0 means 1/r)
beta, gam = 1.0, np.array([0.25, 1.5, 9.0])
r = np.linspace(0, 6, 1201)
sw = r * np.exp(-r**2 / 2)
cf = np.linalg.lstsq(np.exp(-np.outer(r**2, gam)) * sw[:, None], -np.exp(-beta * r) / beta * sw, rcond=None)[0]

def gauss_terms(g, c):
    w = np.sqrt(g); h = 2e-4 * w; k = c * np.sqrt(np.pi) / (4 * h)
    return [(w + h, k), (w - h, -k)]

def gauss_over_r_terms(g, c, n=16):
    x, wt = np.polynomial.legendre.leggauss(n)
    t = (1 - x) / 2
    co, si = np.sin(np.pi / 2 * t**2), np.cos(np.pi / 2 * t**2)
    q = wt / 2 * np.pi * t * co / si**2
    return [(0.0, c), (np.sqrt(g), -c * (1 + q.sum()))] + [(np.sqrt(g) / ci, c * qi) for ci, qi in zip(co, q)]

mean_erf = lambda w, p: 2 * np.sqrt((p if w == 0 else p * w * w / (p + w * w)) / np.pi)
for p in (0.5, 3.0, 50.0):   # averages over a normalized Gaussian in r12, known in closed form
    for g in gam:
        assert abs(sum(k * mean_erf(w, p) for w, k in gauss_terms(g, 1)) / (p / (p + g))**1.5 - 1) < 1e-6
        ref = 2 * np.pi * (p / np.pi)**1.5 / (p + g)
        assert abs(sum(k * mean_erf(w, p) for w, k in gauss_over_r_terms(g, 1)) / ref - 1) < 2e-5

def eri(m, terms, **kw):
    out = 0.0
    for w, k in terms:
        with m.with_range_coulomb(float(w)):
            out = out + k * m.intor('int2e', **kw)
    return out
t_f = sum((gauss_terms(g, c) for g, c in zip(gam, cf)), [])
t_g = [(0.0, 1.0)]
t_ff = sum((gauss_terms(gam[i] + gam[j], cf[i] * cf[j] * (1 if i == j else 2))
            for i in range(3) for j in range(i + 1)), [])
t_fg = sum((gauss_over_r_terms(g, c) for g, c in zip(gam, cf)), [])
obs = lambda t: ao2mo.restore(1, eri(mol, t, aosym='s8'), nao)
val4 = lambda E: ein('abcd,ak,bi,cl,dj->klij', E, Cv, Cv, Cv, Cv)
FG, FF = val4(obs(t_fg)), val4(obs(t_ff))
nb, tri = mol.nbas, np.tril_indices(nao)
sp = np.where((l_obs <= 1) & (at_obs == 0))[0]
PQ, B, onec = {}, {}, {}
for name, t in (('f', t_f), ('g', t_g)):
    E = obs(t)
    raw = eri(both, t, aosym='s2ij', shls_slice=(0, nb, 0, nb, 0, nb, nb, both.nbas)).reshape(-1, nao, naux)
    A = np.empty((nao, nao, nao, naux))
    A[tri[0], tri[1]] = raw
    A[tri[1], tri[0]] = raw
    pick = lambda l, at: abs(A[np.ix_(sp, sp, sp, np.where((l_aux == l) & (at_aux == at))[0])]).max()
    onec[name] = (pick(3, 0), pick(4, 0), pick(4, 1))
    assert onec[name][0] > 1e-4 and onec[name][1] < 1e-8 and onec[name][2] > 1e-4
    PQ[name] = ein('abcd,ak,bp,cl,dq->klpq', E, Cv, C, Cv, C)                 # <kl|.|pq>
    B[name] = ein('abcd,ak,bm,cl->klmd', np.concatenate([E, A], axis=3), Cv, Co, Cv)  # <kl|.|m chi>

D = lambda M: 5 / 8 * np.einsum('ijij', M) - 1 / 8 * np.einsum('jiij', M)
swap = lambda T: T.transpose(1, 0, 3, 2)
ri = lambda x, y, Rm: ein('klmx,ijmx->klij', B[x] @ Rm, B[y] @ Rm)
block = lambda x, y, s: ein('klpq,ijpq->klij', PQ[x][:, :, s, s], PQ[y][:, :, s, s])
so, sv, sa = slice(0, nocc), slice(nocc, nao), slice(0, nao)

# ---- reference: prolate spheroidal grid (phi=0, z>0), valid for axially symmetric g-type integrands
xm, wm = np.polynomial.legendre.leggauss(70)
xn, wn = np.polynomial.legendre.leggauss(50)
mu, nu = np.meshgrid(1.3 * (xm + 1), np.pi / 4 * (xn + 1), indexing='ij')
wg = (np.outer(1.3 * wm, np.pi / 4 * wn) * 4 * np.pi * a**3 * np.sinh(mu) * np.sin(nu)
      * (np.sinh(mu)**2 + np.sin(nu)**2)).ravel()
xyz = np.ascontiguousarray(np.stack([a * np.sinh(mu) * np.sin(nu), 0 * mu,
                                     a * np.cosh(mu) * np.cos(nu)], -1).reshape(-1, 3))
phi = mol.eval_gto('GTOval_sph', xyz) @ Cv
uf = np.zeros((len(wg), nao * (nao + 1) // 2))
for p0 in range(0, len(wg), 700):
    for g, c in zip(gam, cf):
        fake = gto.fakemol_for_charges(np.ascontiguousarray(xyz[p0:p0 + 700]), expnt=float(g))
        uf[p0:p0 + 700] += c * (np.pi / g)**1.5 * incore.aux_e2(mol, fake, intor='int3c1e', aosym='s2ij').T
Upot = {'f': ein('gab,ak,bm->gkm', lib.unpack_tril(uf), Cv, Co),
        'g': ein('gab,ak,bm->gkm', mol.intor('int1e_grids', grids=xyz), Cv, Co)}
pp = ein('g,gl,gj->glj', wg, phi, phi)
grid_err = {}
for x in 'fg':
    grid_err[x] = D(ein('gki,glj->klij', Upot[x][:, :, ncore:], pp)) - D(PQ[x][:, :, ncore:nocc, ncore:nocc])
    assert abs(grid_err[x]) < 1e-6
T3 = {x + y: ein('gki,glj->klij', ein('gkm,gim->gki', Upot[x], Upot[y]), pp) for x, y in ('fg', 'ff', 'gg')}
two = {'fg': FG, 'ff': FF, 'gg': 0 * FF}   # the 1/r12^2 term cancels in dY and is not needed
expanded = lambda k, T: two[k] - T - swap(T) + block(k[0], k[1], so) - block(k[0], k[1], sv)
def cabs_form(k, Cc):
    T = ri(k[0], k[1], Cc)
    return two[k] - block(k[0], k[1], sa) - T - swap(T)
exact = {k: D(expanded(k, T3[k])) for k in T3}
err_cabs = lambda Cc: [D(cabs_form(k, Cc)) - exact[k] for k in ('fg', 'ff', 'gg')]
err_abs = lambda Rm: [D(expanded(k, ri(k[0], k[1], Rm))) - exact[k] for k in ('fg', 'ff', 'gg')]

# ---- CABS construction
def canon(idx, tau):
    w, u = np.linalg.eigh(S[np.ix_(idx, idx)])
    X = np.zeros((nao + naux, (w > tau).sum()))
    X[idx] = u[:, w > tau] / np.sqrt(w[w > tau])
    return X, w
def cabs_svd(X):
    _, sig, Wt = np.linalg.svd(Cobs.T @ S @ X)
    assert len(sig) == nao and sig.min() > 0.1
    return X @ Wt[nao:].T, sig
tau = 1e-9
union = lambda L: np.concatenate([np.arange(nao), nao + np.where(l_aux <= L)[0]])
Xu, wu = canon(union(4), tau)
assert wu.min() > tau
Cc, sig = cabs_svd(Xu)
assert Cc.shape[1] == naux and abs(sig - 1).max() < 1e-7
assert abs(Cc.T @ S @ Cc - np.eye(naux)).max() < 1e-6 and abs(Cobs.T @ S @ Cc).max() < 1e-9
Pp = np.hstack([Cobs, Cc])
assert abs(((Pp.T @ S)**2).sum(0) / np.diag(S) - 1).max() < 1e-7
Z = np.vstack([-np.linalg.solve(S[:nao, :nao], S[:nao, nao:]), np.eye(naux)])
ws, us = np.linalg.eigh(Z.T @ S @ Z)
assert abs(np.linalg.svd(Cc.T @ S @ (Z @ us / np.sqrt(ws)), compute_uv=False) - 1).max() < 1e-6

print(f"F2 R = {R:.2f} bohr, RHF/cc-pVDZ energy = {mf.e_tot:.6f} Eh")
print(f"N_OBS = {nao}, N_occ = {nocc}, N_val = {nval}, N_ABS = {naux}, N_CABS+ = {Cc.shape[1]}, grid points = {len(wg)}")
print(f"ABS ratio {ratio}; first exponent (bohr^-2) x count:", ", ".join(f"{'spdfg'[l]} {e}x{n}" for l, (e, n) in et.items()))
print(f"beta = {beta:.1f} 1/bohr; geminal exponents (bohr^-2):", *gam)
print("geminal coefficients (bohr):", *np.round(cf, 6))
print(f"tau = {tau:.0e}; lowest union overlap eigenvalue = {wu.min():.3e}; max|sigma-1| = {abs(sig-1).max():.1e}")
print(f"grid minus analytic D[f] = {grid_err['f']:.1e}, D[g] = {grid_err['g']:.1e} a.u.")
for x in 'fg':
    print(f"max |(sp sp|{x}|sp L)| a.u.: f same atom {onec[x][0]:.3e}, g same atom {onec[x][1]:.1e}, g other atom {onec[x][2]:.3e}")

Vc = cabs_form('fg', Cc)
st = 0.0
for i in range(nval):
    for j in range(i + 1):
        e = np.zeros((nval, nval)); e[i, j] = 1
        s_ = (e + e.T) / np.linalg.norm(e + e.T)
        st += 0.5 * ein('kl,klij,ij', s_, Vc, s_)
        if i != j:
            t_ = (e - e.T) / np.sqrt(2)
            st += 0.75 * ein('kl,klij,ij', t_, Vc, t_)
assert abs(st - D(Vc)) < 1e-10
print("terms of E_V (Eh), reference road:")
print(f"  2D[fg] = {2*D(FG):.6f}; -4D[fO1g] (grid) = {-4*D(T3['fg']):.6f}")
print(f"  +2D[fO1O2g] = {2*D(block('f','g',so)):.6f}; -2D[fV1V2g] = {-2*D(block('f','g',sv)):.6f}")
print(f"  E_V reference = {2*exact['fg']:.6f} Eh = {2*exact['fg']*KJ:.2f} kJ/mol")
print("terms of E_V (Eh), CABS+ road:")
print(f"  -2D[fP1P2g] = {-2*D(block('f','g',sa)):.6f}; -4D[fO1C2g] = {-4*D(ri('f','g',Cc)):.6f}")
print(f"  E_V CABS+ = {2*D(Vc):.6f} Eh = {2*D(Vc)*KJ:.2f} kJ/mol")
print(f"D[X] reference = {exact['ff']:.6f} a.u., CABS+ = {D(cabs_form('ff', Cc)):.6f} a.u.")
print("ABS shells  N_CABS  dE_V(mEh)  bound(mEh)  dD[X](a.u.)  dD[Y](a.u.)")
gtol, rows = 1e-6, []   # gtol: grid plus finite-difference accuracy
def report(label, n, e):
    assert e[1] > -gtol and e[2] > -gtol
    bound = np.sqrt((e[1] + gtol) * (e[2] + gtol))
    assert abs(e[0]) <= bound + gtol
    print(f"  {label:10s} {n:4d} {2e3*e[0]:10.4f} {2e3*bound:10.4f} {e[1]:12.3e} {e[2]:12.3e}")
for L in range(-1, 5):
    cl = cabs_svd(canon(union(L), tau)[0])[0]
    rows.append(err_cabs(cl))
    report('spdfg'[:L + 1] or 'none', cl.shape[1], rows[-1])
rows = np.array(rows)
assert (np.diff(rows[:, 1]) < 0).all() and (np.diff(rows[:, 2]) < 0).all()
assert abs(rows[-1, 0]) < 0.05 * abs(rows[0, 0]) and rows[-1, 1] < 0.1 * rows[0, 1]
rel = abs(rows[-1, 0] / (2 * D(T3['fg'])))
assert rel < 1e-3
print(f"relative RI error of the three-electron trace = {rel:.2e}; dE_V = {2*rows[-1,0]*KJ:.3f} kJ/mol")

print("variants with the full ABS (same columns; N = size of RI space or CABS):")
e_absp = err_abs(Xu)
assert abs(np.array(e_absp) - rows[-1]).max() < 1e-7
report('ABS+', Xu.shape[1], e_absp)
Xa = canon(nao + np.arange(naux), tau)[0]
Cm, sig_a = cabs_svd(Xa)
e_abs, e_cm = err_abs(Xa), err_cabs(Cm)
report('ABS', Xa.shape[1], e_abs)
report('CABS-', Cm.shape[1], e_cm)
assert e_abs[1] > rows[-1, 1] and e_cm[1] > rows[-1, 1] and e_abs[2] > rows[-1, 2] and e_cm[2] > rows[-1, 2]
missed_norm = lambda R1, R2: 1 - np.linalg.svd(R1.T @ S @ R2, compute_uv=False).min()**2
missed = missed_norm(np.hstack([Cobs, Cm]), Xa)
assert abs(missed - (1 - sig_a.min()**2)) < 1e-7 and missed > 1e-6
print(f"OBS-ABS singular values: min {sig_a.min():.6f}, max {sig_a.max():.8f}; largest squared norm missed by CABS- = {missed:.3e}")

# ---- truncated union: retained space T = W + C, with W tilted against the OBS
tau_big = 1e-3
Xt = canon(union(4), tau_big)[0]
Ct, sig_t = cabs_svd(Xt)
lam_obs = np.linalg.eigvalsh(S[:nao, :nao]).min()
loss = 1 - sig_t.min()**2
assert Xt.shape[1] < nao + naux and 1e-9 < loss <= tau_big / lam_obs
assert abs(Cobs.T @ S @ Ct).max() < 1e-10
assert abs(missed_norm(np.hstack([Cobs, Ct]), Xt) - loss) < 1e-9   # equal dimensions: mutual loss
e_t, e_ta = err_cabs(Ct), err_abs(Xt)
for q in (1, 2):
    assert e_t[q] > rows[-1, q] and e_ta[q] > rows[-1, q]
proj_obs = Xt @ (Xt.T @ S @ Cobs)                 # OBS projected on T, then canonically orthonormalized
wl, ul = np.linalg.eigh(proj_obs.T @ S @ proj_obs)
Wtilt = proj_obs @ ul / np.sqrt(wl)
gap = 2 * (D(ri('f', 'f', Cobs)) - D(ri('f', 'f', Wtilt)))
assert abs(e_ta[1] - e_t[1] - gap) < 1e-9 and abs(gap) > 1e-8
print(f"tau = {tau_big:.0e}: dropped {nao+naux-Xt.shape[1]}, lambda_min(S_OBS) = {lam_obs:.4e}")
print(f"  1-sigma_min^2 = {loss:.3e} <= bound {tau_big/lam_obs:.3e}")
report('CABS+ cut', Ct.shape[1], e_t)
report('ABS+ cut', Xt.shape[1], e_ta)
print(f"  dD[X] ABS+ cut minus CABS+ cut = {e_ta[1]-e_t[1]:.3e} a.u.; 2(D[fO1P2f]-D[fO1W2f]) = {gap:.3e} a.u.")

ev = mf.mo_energy[ncore:nocc]
s = [i for i in range(nval) if np.sort(abs(ev - ev[i]))[1] > 1e-6][-1]
el = lambda M: M[s, s, s, s]
v_ref, v_c = el(expanded('fg', T3['fg'])), el(Vc)
assert abs(v_c - v_ref) < 5e-4
print(f"3sigma_g: orbital energy {ev[s]:.5f} Eh; <fO1g> grid {el(T3['fg']):.7f}, RI {el(ri('f','g',Pp)):.7f} a.u.")
print(f"  V element: reference {v_ref:.7f}, CABS+ {v_c:.7f}, no CABS {el(cabs_form('fg', Cc[:, :0])):.7f} a.u.")
print("verified")
```

It prints:

```
F2 R = 2.70 bohr, RHF/cc-pVDZ energy = -198.683894 Eh
N_OBS = 28, N_occ = 9, N_val = 7, N_ABS = 180, N_CABS+ = 180, grid points = 3500
ABS ratio 2.5; first exponent (bohr^-2) x count: s 0.25x8, p 0.22x6, d 0.42x5, f 0.7x3, g 1.0x2
beta = 1.0 1/bohr; geminal exponents (bohr^-2): 0.25 1.5 9.0
geminal coefficients (bohr): -0.372664 -0.34398 -0.182395
tau = 1e-09; lowest union overlap eigenvalue = 1.095e-05; max|sigma-1| = 1.8e-15
grid minus analytic D[f] = 9.0e-08, D[g] = 3.3e-11 a.u.
max |(sp sp|f|sp L)| a.u.: f same atom 1.609e-02, g same atom 6.7e-13, g other atom 6.981e-02
max |(sp sp|g|sp L)| a.u.: f same atom 9.204e-02, g same atom 3.3e-16, g other atom 2.079e-01
terms of E_V (Eh), reference road:
  2D[fg] = -10.090254; -4D[fO1g] (grid) = 16.423078
  +2D[fO1O2g] = -7.263770; -2D[fV1V2g] = 0.497388
  E_V reference = -0.433558 Eh = -1138.31 kJ/mol
terms of E_V (Eh), CABS+ road:
  -2D[fP1P2g] = 9.503311; -4D[fO1C2g] = 0.152792
  E_V CABS+ = -0.434151 Eh = -1139.86 kJ/mol
D[X] reference = 0.038543 a.u., CABS+ = 0.038627 a.u.
ABS shells  N_CABS  dE_V(mEh)  bound(mEh)  dD[X](a.u.)  dD[Y](a.u.)
  none          0  -153.3852   190.2510    2.308e-02    3.920e-01
  s            16  -142.1565   174.1459    2.154e-02    3.519e-01
  sp           52   -86.0289   106.5012    1.270e-02    2.233e-01
  spd         102   -37.8872    43.7666    4.961e-03    9.651e-02
  spdf        144    -1.2196     2.0165    1.950e-04    5.186e-03
  spdfg       180    -0.5927     1.1867    8.389e-05    4.146e-03
relative RI error of the three-electron trace = 3.61e-05; dE_V = -1.556 kJ/mol
variants with the full ABS (same columns; N = size of RI space or CABS):
  ABS+        208    -0.5927     1.1867    8.389e-05    4.146e-03
  ABS         180    -1.6164     2.5943    2.070e-04    8.090e-03
  CABS-       152    -3.2722     4.5073    5.722e-04    8.860e-03
OBS-ABS singular values: min 0.996605, max 0.99999092; largest squared norm missed by CABS- = 6.779e-03
tau = 1e-03: dropped 14, lambda_min(S_OBS) = 6.3605e-02
  1-sigma_min^2 = 1.312e-03 <= bound 1.572e-02
  CABS+ cut   166    -1.2327     2.1438    2.129e-04    5.370e-03
  ABS+ cut    194    -0.9037     1.6338    1.258e-04    5.262e-03
  dD[X] ABS+ cut minus CABS+ cut = -8.715e-05 a.u.; 2(D[fO1P2f]-D[fO1W2f]) = -8.715e-05 a.u.
3sigma_g: orbital energy -0.73783 Eh; <fO1g> grid -0.1382741, RI -0.1382664 a.u.
  V element: reference -0.0108238, CABS+ -0.0108392, no CABS -0.0137963 a.u.
verified
```
